\section*{The Maxwell Garnett Formula from a Neutral Coated Sphere}

\section{One sphere}

\textbf{Q.} You want the permittivity of an insulator filled with small grains of another insulator. The field in such a mixture is a tangle. How can a single sphere tell you anything about it?

\textbf{A.} By being invisible. Take a grain of permittivity $\varepsilon_i$ and radius $a$, and coat it with host material of permittivity $\varepsilon_m$ out to radius $b$. Put it in a uniform medium $\varepsilon_e$ that carries a uniform field $E_0$ along $z$. I ask for the $\varepsilon_e$ that leaves the field outside the coating unchanged. Whether this says anything about a mixture is a separate question, which you should press later.

The phases are linear, local, isotropic and lossless, with positive permittivities. The field is static, and the interfaces carry no free or permanent charge. In atomic units $\mathbf D=\varepsilon\mathbf E$ with $\varepsilon$ the relative permittivity, $\mathbf E=-\nabla\phi$ and $\nabla\cdot\mathbf D=0$.

\textbf{Q.} What form does the potential take?

\textbf{A.} Far away it is $-E_0r\cos\theta$, so I try $\phi=R(r)\cos\theta$ everywhere. Within each phase Laplace's equation gives $(r^2R')'=2R$. A power $r^n$ solves it if $n(n+1)=2$, so $n=1$ or $n=-2$. The core cannot contain $r^{-2}$, which diverges at the centre. Hence
\begin{align}
\phi_{\rm core}&=-Cr\cos\theta, \nonumber\\
\phi_{\rm shell}&=-\left(Ar-\frac{B}{r^2}\right)\cos\theta, \label{pot}\\
\phi_{\rm out}&=-\left(E_0r-\frac{G}{r^2}\right)\cos\theta. \nonumber
\end{align}
The coefficient $G$ measures the dipole field that betrays the sphere. If these forms meet all interface conditions, they are the solution, because the electrostatic problem has only one.

\textbf{Q.} Then impose the conditions, starting at the core.

\textbf{A.} The potential and $D_r=-\varepsilon\,\partial\phi/\partial r$ are continuous. In the shell $D_r=\varepsilon_m(A+2B/r^3)\cos\theta$, so at $r=a$
\begin{equation}
C=A-\frac{B}{a^3},\qquad
\varepsilon_iC=\varepsilon_m\left(A+\frac{2B}{a^3}\right).
\label{inner}
\end{equation}
Inserting the first into the second and collecting terms,
\begin{equation}
(\varepsilon_i-\varepsilon_m)A=(\varepsilon_i+2\varepsilon_m)\frac{B}{a^3}.
\end{equation}
Therefore
\begin{equation}
B=\beta a^3A,\quad C=(1-\beta)A,\quad
\beta=\frac{\varepsilon_i-\varepsilon_m}{\varepsilon_i+2\varepsilon_m}.
\end{equation}
At $r=b$ the ratio $B/b^3$ equals $f\beta A$, where $f=a^3/b^3$ is the volume fraction of the core. The two conditions there are
\begin{align}
A(1-f\beta)&=E_0-\frac{G}{b^3}, \label{outerphi}\\
\varepsilon_mA(1+2f\beta)&=\varepsilon_e\left(E_0+\frac{2G}{b^3}\right). \label{outerD}
\end{align}

\textbf{Q.} And invisibility means $G=0$?

\textbf{A.} Yes. Dividing (\ref{outerD}) by (\ref{outerphi}) with $G=0$ removes $A$ and $E_0$, and $\varepsilon_e$ must equal
\begin{equation}
\varepsilon_*=\varepsilon_m\frac{1+2f\beta}{1-f\beta}.
\label{mg}
\end{equation}
This is the Maxwell Garnett formula. Positive permittivities give $-\tfrac12<\beta<1$, so numerator and denominator are both positive.

\textbf{Q.} Could some other medium also hide the sphere?

\textbf{A.} No. Keep $G$ and divide again:
\begin{equation}
\varepsilon_*\left(E_0-\frac{G}{b^3}\right)
=\varepsilon_e\left(E_0+\frac{2G}{b^3}\right)
\;\Rightarrow\;
\frac{G}{b^3}=\frac{\varepsilon_*-\varepsilon_e}{\varepsilon_*+2\varepsilon_e}E_0 .
\label{dip}
\end{equation}
The dipole vanishes if and only if $\varepsilon_e=\varepsilon_*$. Seen from outside, the coated sphere acts in a uniform field as a homogeneous sphere of permittivity $\varepsilon_*$.

\textbf{Q.} Does the formula behave sensibly at its ends?

\textbf{A.} For small $f$, expansion to first order gives $\varepsilon_*\simeq\varepsilon_m(1+3f\beta)$, the sum of independent grain dipoles. For $f\to1$, use $1+2\beta=3\varepsilon_i/(\varepsilon_i+2\varepsilon_m)$ and $1-\beta=3\varepsilon_m/(\varepsilon_i+2\varepsilon_m)$; the result is $\varepsilon_i$. For $\varepsilon_i\gg\varepsilon_m$, $\beta\to1$ and $\varepsilon_*\to\varepsilon_m(1+2f)/(1-f)$. This stays finite for $f<1$, since host material separates every core from its neighbours. A mixture whose grains touch and form chains lies outside this geometry.

Subtracting $\varepsilon_m$ from (\ref{mg}) gives $3\varepsilon_mf\beta/(1-f\beta)$, and adding $2\varepsilon_m$ gives $3\varepsilon_m/(1-f\beta)$. Their ratio is the equivalent form
\begin{equation}
\frac{\varepsilon_*-\varepsilon_m}{\varepsilon_*+2\varepsilon_m}
=f\,\frac{\varepsilon_i-\varepsilon_m}{\varepsilon_i+2\varepsilon_m}.
\end{equation}

\section{From one sphere to a material}

\textbf{Q.} Now I press. An undisturbed exterior does not show that the sphere stores the same energy as the medium it replaced.

\textbf{A.} The surface values settle that. On $r=b$ we have $\phi=-E_0z$ and $\mathbf D\cdot\mathbf n=\varepsilon_*E_0n_z$. Let $V$ be the sphere's volume. The divergence theorem, with $\nabla\cdot\mathbf D=0$ and the continuity of $\phi$ and $D_r$ at the inner interface, gives
\begin{align}
\int E_z\,dV&=-\oint\phi\,n_z\,dS=E_0\oint z\,n_z\,dS=E_0V,\\
\int D_z\,dV&=\oint z\,\mathbf D\cdot\mathbf n\,dS=\varepsilon_*E_0V,\\
\int\mathbf E\cdot\mathbf D\,dV&=-\oint\phi\,\mathbf D\cdot\mathbf n\,dS=\varepsilon_*E_0^2V.
\end{align}
The second line uses $\nabla\cdot(z\mathbf D)=D_z$. Mean field, mean displacement and energy all match those of the replaced medium.

\textbf{Q.} A second sphere would sit in the field of the first.

\textbf{A.} The first has no outside field of its own. Place any number of non-overlapping coated spheres with the same $f$ between flat plates with insulating side walls. Use the solution above inside each sphere and $-E_0z$ outside. All interface and plate conditions hold, so this is the solution, even for touching spheres.

I tested this without assuming any angular form, for $\varepsilon_i=9$, $\varepsilon_m=4$ and $a/b=2/3$, for which (\ref{mg}) gives 5.1456. Two touching spheres with outer radii 1 and 0.6 stood in a cylinder of radius 1.2 and height 3.6, on a grid of step 0.01. With $\varepsilon_e=\varepsilon_*$ the cell's apparent permittivity was 5.1449, and the potential outside the spheres departed from $-E_0z$ by at most $0.00075\,E_0b$, with $b$ that of the larger sphere. As a control I surrounded the spheres with the volume-mean permittivity, 5.4815. The cell then gave 5.3738 and the departure rose to $0.0212\,E_0b$. For a single sphere in an unbounded medium, equation (\ref{dip}) gives $0.336/16.11=0.021$ at the surface. The plates, the wall and the second sphere alter this in the cell, so only the order of magnitude can be compared.

\textbf{Q.} Your material still contains the fictitious medium.

\textbf{A.} Its volume can be made as small as we like. Cut the leftover space into cubes small enough to fill at least half of it, and inscribe a coated sphere in each. A ball fills $\pi/6$ of its cube, so every round removes at least $\pi/12$ of the leftover, whose fraction $\eta$ tends to zero.

Next, replace the leftover by any real dielectric $\varepsilon'$, and let $\varepsilon_{\rm app}$ be the resulting permittivity between the plates. At fixed plate potentials the true field minimizes $\int\varepsilon E^2dV$: for a change $\delta\phi$ that vanishes on the plates, the cross term $\int\mathbf D\cdot\delta\mathbf E\,dV=-\oint\delta\phi\,\mathbf D\cdot\mathbf n\,dS$ is zero. At fixed plate flux the true displacement minimizes $\int D^2/\varepsilon\,dV$: the cross term $-\oint\phi\,\delta\mathbf D\cdot\mathbf n\,dS$ is zero because $\phi$ is constant on each plate and the net $\delta\mathbf D$ flux vanishes. With the old fields as trial fields,
\begin{align}
\varepsilon_{\rm app}&\le\varepsilon_*+\eta(\varepsilon'-\varepsilon_*),\\
\frac1{\varepsilon_{\rm app}}&\le\frac1{\varepsilon_*}
+\eta\left(\frac1{\varepsilon'}-\frac1{\varepsilon_*}\right).
\end{align}
As $\eta\to0$ both sides close on $\varepsilon_*$. The formula is exact for this assemblage of coated spheres of all sizes.

\textbf{Q.} And for equal grains scattered at random?

\textbf{A.} There it is an approximation, because composition alone does not fix the permittivity. Exchange the two materials, so that the former host becomes the core with fraction $1-f$. For the numbers above the result is 5.277, which is 2.6\% higher at the same composition.

\section{A gate dielectric with AlN grains}

\textbf{Q.} Show me a film.

\textbf{A.} Take AlN grains in an oxide host, as a dielectric 20 nm thick between metal plates at 3 V. Rough permittivities are 9 for AlN and 4 for the host. I choose $a=2$ nm and $b=3$ nm. Then
\begin{align}
f&=\frac{8}{27}=0.2963,\qquad \beta=\frac{5}{17}=0.2941,\\
\varepsilon_*&=4\times\frac{1+2(0.08715)}{1-0.08715}=5.15 .
\end{align}
The capacitance per area, vacuum permittivity times $\varepsilon_*$ over thickness, is 0.228 uF/cm$^2$, and the stored charge is 0.683 uC/cm$^2$. The equivalent oxide thickness, referred to a permittivity of 3.9, is $20\times3.9/5.146=15.2$ nm. The host alone at the same thickness gives 19.5 nm.

\textbf{Q.} Where is the oxide stressed most?

\textbf{A.} At the poles of the grains. For $\beta>0$ the radial part $A+2B/r^3$ exceeds the tangential part $A-B/r^3$ and is largest at $r=a$. With $A=E_0/(1-f\beta)$,
\begin{equation}
\frac{E_{\rm core}}{E_0}=\frac{1-\beta}{1-f\beta}=0.773,\qquad
\frac{E_{\rm peak}}{E_0}=\frac{1+2\beta}{1-f\beta}=1.74 .
\end{equation}
The mean field is 1.5 MV/cm, so the core has 1.16 and the shell peaks at 2.61 MV/cm. If the host fails where its local field reaches roughly 10 MV/cm, the mean field may rise to $10/1.74=5.7$ MV/cm. These ratios do not depend on grain size, so they hold for every scaled copy. They do assume that each grain keeps its full coating: grains that come closer together along the field stress the oxide between them more. Equal grains at this volume fraction cannot all keep it, because equal spheres do not fill space, so for them 5.7 MV/cm is not a safe limit. On a simple cubic lattice, with the field along a cube axis, the peak ratio is 2.02 and the limit falls to 4.9 MV/cm.

\textbf{Q.} Real AlN is neither isotropic nor a continuum down to its last atomic layer.

\textbf{A.} Its permittivity is roughly 8.5 across the crystal axis and 10 along it. With the field along a principal axis the core field stays uniform and parallel to it, so the derivation holds with that axis's value. The film would have 5.05 or 5.32 if all grains were so aligned.

AlN is also piezoelectric. A grain free of stress along its axis strains by $eE/c$, which adds $e^2/c$ to its permittivity, in SI units before division by the vacuum value. With $e\approx1.5$ C/m$^2$ and $c\approx400$ GPa the addition is 0.64, and the aligned film goes from 5.32 to 5.42. This is a one-dimensional estimate. Freedom to strain sideways as well increases the addition, to about 1.2 with a rough $e_{31}\approx-0.6$ C/m$^2$. Clamping by the surrounding oxide reduces it, but only to about 1.0 in silica, which is much softer than AlN; the aligned film then lies near 5.5.

The interface matters about as much, in the opposite direction. If the outer 0.2 nm of each grain responds like the host, the core radius is 1.8 nm and $\varepsilon_*$ drops to 4.81, or by 6\%. Retardation is negligible: at 10 GHz the wavenumber times $b$ is $1.4\times10^{-6}$.

\textbf{Q.} You excluded permanent interface charge. AlN has a spontaneous polarization.

\textbf{A.} That is the weakest assumption here. A rigid polarization $P$ leaves the linear permittivity alone, by superposition, but it adds a local field. Set $E_0=0$ and $\varepsilon_e=\varepsilon_*$, and add $4\pi P$ to the core's displacement in (\ref{inner}). Write $x=B/a^3$. The conditions at $b$ become
\begin{equation}
A-fx=-\frac{G}{b^3},\qquad
\varepsilon_m(A+2fx)=\frac{2\varepsilon_*G}{b^3}.
\end{equation}
Eliminating $G$ gives $A=kx$, with $k=2f(\varepsilon_*-\varepsilon_m)/(2\varepsilon_*+\varepsilon_m)$. At $r=a$ we then have $C=-(1-k)x$ and $\varepsilon_iC+4\pi P=\varepsilon_m(2+k)x$, so
\begin{equation}
x=\frac{4\pi P}{\varepsilon_i(1-k)+\varepsilon_m(2+k)},\qquad
E_{\rm pole}=(2+k)x .
\end{equation}
For a rough 8 uC/cm$^2$ the core field is $-5.13$ MV/cm and the shell field at the pole is 11.0 MV/cm. With the polarization along the applied field, the total at that pole is 13.6 MV/cm, above the rough breakdown value. An uncompensated grain therefore invalidates the breakdown margin I gave. These figures are for one polar grain in an unpolarized medium. If instead the film is the assemblage of coated spheres with all grains aligned, and the plates are shorted, the potential vanishes at $r=b$, so $A=fx$ and $k=f$, and the polar field at the pole rises to 13.4 MV/cm. Equal aligned grains on a simple cubic lattice at the same $f$ give about 18 MV/cm.

Charge at the interface can cancel this field. The bound charge on one hemisphere is $\int P\cos\theta\,dS=\pi a^2P$, or about 6 electron charges for $a=2$ nm. How much of it a real interface compensates depends on its bonding and traps, which this model does not supply. The input itself is a convention: 8 uC/cm$^2$ is the polarization referred to zincblende AlN, other reference structures give much larger values, and the net charge at an interface with an amorphous oxide is set by how the crystal is terminated.

\textbf{Q.} Does leakage care?

\textbf{A.} Very much, on a crude estimate. Let electrons meet a triangular barrier of height $\Phi$ with slope $F$, the force from the mean field. In atomic units, with tunnelling mass $m$, the exponent at the Fermi level is
\begin{equation}
S(\Phi)=2\int_0^{\Phi/F}\!\sqrt{2m(\Phi-Fx)}\,dx
=\frac{4\sqrt{2m}\,\Phi^{3/2}}{3F}.
\end{equation}
Let $E$ be the energy of motion towards the barrier, measured from the Fermi level. For free electrons in the plate, summing the Fermi distribution over transverse momentum gives $(k_BT/2\pi)\ln(1+e^{-E/k_BT})$ per spin. I let the transmission depend on $E$ alone, which neglects the effect of the mass change at the barrier on transverse motion and, for $m<1$, overstates the current. Two spins and $dE/2\pi$ for the forward motion then give the current density
\begin{equation}
J=\frac{k_BT}{2\pi^2}\int\ln\!\left(1+e^{-E/k_BT}\right)e^{-S(\Phi-E)}\,dE ,
\end{equation}
with $S=0$ above the barrier top. For a rough $\Phi=2$ eV and $m=0.4$, $S=81.5$ at the Fermi level and $J=1.7\times10^{-21}$ A/cm$^2$ at 300 K, which is negligible. Most of this current comes from thermally excited electrons about 1.2 eV above the Fermi level, where the gain in transmission balances the loss in supply; $e^{-81.5}$ alone would give far less. The potential at the pole of an uncompensated grain is 1.03 V. Lowering the whole barrier by that amount leaves 0.97 eV, $S=27.7$ and $J=2.4\times10^{-4}$ A/cm$^2$. This treats a local potential as if it filled the film, which by itself overstates the current for one grain; it is not a bound for many. Both figures leave out conduction through traps, the lower conduction band of the grains, which can raise the current along a path through a grain by many orders of magnitude, and the image force. The image force lowers the barrier and raises the current roughly tenfold if a static permittivity of 4 to 5 screens the image, and 35 to 80 times for an optical permittivity of 2.7 to 2.1.

\textbf{Q.} How close is all this to a real gate stack?

\textbf{A.} The mean field, 1.5 MV/cm, is well below the rough breakdown value taken for the host. The thickness is not that of an advanced logic transistor, whose equivalent oxide thickness is roughly 1 nm; 15 nm is nearer to thin-film or higher-voltage devices. A film 20 nm thick also cannot hold scaled copies down to zero size, since the continuum description ends at atomic dimensions. Of the changes sized here, the interface layer lowers the permittivity by 6\%, and grains aligned along the field, with their piezoelectric strain, raise it by 5 to 7\%. For the input permittivities and AlN volume fraction assumed, I would trust 5.1 to about that level for well-separated grains, and I would not trust the breakdown margin until the interface charge and the closest grain spacing are known. The numerical output below lists the main values used.

\section*{Numbers as computed}
\begin{verbatim}
core permittivity (rough input): 9.0
host permittivity (rough input): 4.0
core radius a: 2.0 nm
shell radius b: 3.0 nm
film thickness: 20.0 nm
voltage: 3.0 V
core volume fraction f: 0.2963
beta: 0.2941
f*beta: 0.08715
effective permittivity: 5.1456
volume-mean permittivity: 5.4815
core and shell materials exchanged: 5.2772
largest relative error, radial equation: 1.2e-12
mean E / E0 in coated sphere: 1.000000
mean D / E0 in coated sphere: 5.145585
mean eps E^2 / E0^2: 5.145585
two-sphere cell, apparent permittivity: 5.1449
same, largest disturbance / (E0 b): 0.00075
control cell, apparent permittivity: 5.3738
control, largest disturbance / (E0 b): 0.02119
mean field: 1.500 MV/cm
capacitance: 0.2278 uF/cm2
stored charge: 0.6834 uC/cm2
equivalent oxide thickness (ref. 3.9): 15.16 nm
same, host alone: 19.50 nm
core field / mean field: 0.7733
peak shell field / mean field: 1.7399
core field: 1.160 MV/cm
peak shell field: 2.610 MV/cm
host breakdown field (rough input): 10 MV/cm
mean field at local breakdown: 5.75 MV/cm
core permittivity across, along axis: 8.5, 10.0
effective, field across axis: 5.0549
effective, field along axis: 5.3151
piezo constant (rough input): 1.5 C/m2
stiffness (rough input): 400 GPa
piezoelectric addition to core: 0.64
effective, along axis with piezo: 5.4153
interface layer thickness: 0.2 nm
effective with interface layer: 4.8141
wavenumber times b at 10 GHz: 1.4e-06
core polarization (rough input): 8 uC/cm2
polar field in core: -5.13 MV/cm
polar peak field in shell: 11.04 MV/cm
polar plus applied peak: 13.65 MV/cm
polar potential at core pole: 1.027 V
compensating electrons per face: 6.27
barrier (rough input): 2.0 eV
tunnelling mass / electron mass (rough): 0.4
WKB exponent, full barrier: 81.5
leakage at 300 K, full barrier: 1.7e-21 A/cm2
lowered barrier: 0.973 eV
WKB exponent, lowered barrier: 27.7
leakage at 300 K, lowered: 2.4e-04 A/cm2
\end{verbatim}
